# A failing check and its repair

Subject: Is L2-L3M45 Coster-Kronig decay open in copper and germanium?.

```python
"""
Result under test: L2 -> L3 M45 Coster-Kronig decay to the mean L3 term needs
    G = E[L2 hole] - E[L3 hole + 3d hole] = Delta - B > 0,
with both sites screened and neutral. G is positive for copper and negative
for germanium, both by a direct two-hole calculation and by the Z+1 rule.
Delta: L2-L3 splitting; B: energy to make a 3d hole beside an L3 hole.
Model: spherical Dirac-Kohn-Sham LDA atoms, total-energy differences.
Atomic units inside; printed level energies are in eV.
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from sympy.physics.wigner import wigner_3j
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
C_LIGHT = 1.0 / fine_structure

# Logarithmic radial grid and Coulomb kernel 1/r_larger.
x_grid = np.linspace(np.log(1e-6), np.log(45.0), 500)
step = x_grid[1] - x_grid[0]
r = np.exp(x_grid)
weight = step * r
r_large = np.maximum.outer(r, r)
r_small = np.minimum.outer(r, r)
coulomb = 1.0 / r_large
# Euler-Maclaurin correction for the kink of the kernel at equal radii
coulomb[np.diag_indices(len(r))] *= 1.0 - step / 12.0

# Kinetically balanced Gaussian basis for s1/2, p1/2, p3/2, d3/2, d5/2.
KAPPA = [-1, 1, -2, 2, -3]
ELL = [0, 1, 1, 2, 2]
exponents = 0.015 * 2.0 ** np.arange(29)
NB = len(exponents)


def orthonormalizer(functions):
    overlap = (functions * weight) @ functions.T
    values, vectors = np.linalg.eigh(overlap)
    assert values[0] > 1e-11
    return vectors / np.sqrt(values)


large_list, small_list, coupling_list = [], [], []
for kappa, ell in zip(KAPPA, ELL):
    a = exponents[:, None]
    gauss = np.exp(-a * r**2)
    f = r ** (ell + 1) * gauss
    df = ((ell + 1 + kappa) * r**ell - 2 * a * r ** (ell + 2)) * gauss
    norm_f = np.sqrt((f**2) @ weight)[:, None]
    f, df = f / norm_f, df / norm_f
    g = df / np.sqrt((df**2) @ weight)[:, None]
    xf, xg = orthonormalizer(f), orthonormalizer(g)
    large_list.append(xf.T @ f)
    small_list.append(xg.T @ g)
    coupling_list.append(C_LIGHT * ((xg.T @ g) * weight) @ (xf.T @ df).T)
LARGE, SMALL = np.array(large_list), np.array(small_list)
COUPLING = np.array(coupling_list)


def solve_dirac(potential):
    """Lowest four electron levels and radial functions for each kappa."""
    h = np.zeros((5, 2 * NB, 2 * NB))
    wv = weight * potential
    h[:, :NB, :NB] = (LARGE * wv) @ LARGE.transpose(0, 2, 1)
    h[:, NB:, NB:] = (SMALL * wv) @ SMALL.transpose(0, 2, 1)
    h[:, NB:, NB:] -= 2 * C_LIGHT**2 * np.eye(NB)
    h[:, NB:, :NB] = COUPLING
    h[:, :NB, NB:] = COUPLING.transpose(0, 2, 1)
    energy, vec = np.linalg.eigh(h)
    vec = vec[:, :, NB:NB + 4].transpose(0, 2, 1)
    return energy[:, NB:NB + 4], vec[:, :, :NB] @ LARGE, vec[:, :, NB:] @ SMALL


def occupations(valence, l2=0.0, l3=0.0, m45=0.0):
    """valence = (4s, 4p) electrons; l2, l3, m45 = numbers of holes."""
    s4, p4 = valence
    return np.array([[2, 2, 2, s4], [2 - l2, 2, p4 / 3, 0],
                     [4 - l3, 4, 2 * p4 / 3, 0], [4 - 0.4 * m45, 0, 0, 0],
                     [6 - 0.6 * m45, 0, 0, 0]], dtype=float)


def scf(charge, occ):
    """Self-consistent atom: total energy, eigenvalues, radial functions."""
    scale = 0.9 * charge ** (1 / 3)
    v = (charge - 1) * (1 - 1 / (1 + scale * r) ** 2) / r
    old_v, old_res = [], []
    for _ in range(150):
        eps, p, q = solve_dirac(v - charge / r)
        n = np.einsum("ks,ksx->x", occ, p**2 + q**2)
        hartree = coulomb @ (weight * n)
        exc, vxc = libxc.eval_xc("lda,vwn", n / (4 * np.pi * r**2),
                                 spin=0, deriv=1)[:2]
        exc, vxc = np.ravel(exc), np.ravel(vxc[0])
        res = hartree + vxc - v
        metric = np.sqrt(weight * n)
        if np.linalg.norm(metric * res) < 1e-5:
            total = np.sum(occ * eps) + np.sum(
                weight * n * (0.5 * hartree + exc - v))
            return total, eps, p, q
        new_v = v + 0.4 * res
        if old_v:
            dr = np.array([res - o for o in old_res]).T
            dv = np.array([v - o for o in old_v]).T
            gam = np.linalg.lstsq(dr * metric[:, None], res * metric,
                                  rcond=1e-10)[0]
            new_v = new_v - (dv + 0.4 * dr) @ gam
        old_v, old_res = (old_v + [v])[-5:], (old_res + [res])[-5:]
        v = new_v
    raise AssertionError("self-consistent field did not converge")


# Checks of the numerical tools against analytic results.
def dirac_coulomb(charge, n, kappa):
    za = charge * fine_structure
    gamma = np.sqrt(kappa**2 - za**2)
    return C_LIGHT**2 * (
        1 / np.sqrt(1 + (za / (n - abs(kappa) + gamma)) ** 2) - 1)


bare = solve_dirac(-29 / r)[0]
split_num = (bare[2, 0] - bare[1, 0]) * EV
split_exact = (dirac_coulomb(29, 2, -2) - dirac_coulomb(29, 2, 1)) * EV
assert abs(split_num - split_exact) < 0.02
density_1s = 4 * r**2 * np.exp(-2 * r)
repulsion = (weight * density_1s) @ coulomb @ (weight * density_1s)
assert abs(repulsion - 5 / 8) < 1e-5


# Term splitting of one 2p hole and one 3d hole in 60 product states.
def angular_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


def embed(matrix, slot):
    out = np.eye(1)
    for i, dim in enumerate((3, 2, 5, 2)):
        out = np.kron(out, matrix if i == slot else np.eye(dim))
    return out


ANG = [[embed(mat, slot) for mat in angular_matrices(j)]
       for slot, j in enumerate((1, 0.5, 2, 0.5))]
LS_P = sum(ANG[0][i] @ ANG[1][i] for i in range(3))
LS_D = sum(ANG[2][i] @ ANG[3][i] for i in range(3))
J_TOTAL = [sum(ANG[slot][i] for slot in range(4)) for i in range(3)]
J_SQUARED = sum(mat @ mat for mat in J_TOTAL)


def angular_table(l1, k, l2):
    pref = np.sqrt((2 * l1 + 1) * (2 * l2 + 1)) * float(
        wigner_3j(l1, k, l2, 0, 0, 0))
    return np.array([[(-1) ** m * pref * float(
        wigner_3j(l1, k, l2, -m, m - mp, mp))
        for mp in range(l2, -l2 - 1, -1)] for m in range(l1, -l1 - 1, -1)])


mp_, md_ = np.arange(1, -2, -1), np.arange(2, -3, -1)
pair_m = mp_[:, None] + md_[None, :]
CONSERVED = pair_m[:, :, None, None] == pair_m[None, None, :, :]
PP2, DD2 = angular_table(1, 2, 1), angular_table(2, 2, 2)
PD1, PD3 = angular_table(1, 1, 2), angular_table(1, 3, 2)
DIRECT2 = np.einsum("ac,db->abcd", PP2, DD2) * CONSERVED
EXCH1 = np.einsum("ad,cb->abcd", PD1, PD1) * CONSERVED
EXCH3 = np.einsum("ad,cb->abcd", PD3, PD3) * CONSERVED


def term_shifts(f2, g1, g3, split_p, split_d):
    """Lowest and highest L3-like term relative to the L3 group mean."""
    one = np.eye(2)
    h = np.einsum("abcd,st,uv->asbuctdv", f2 * DIRECT2, one, one)
    h = h - np.einsum("abcd,sv,ut->asbuctdv",
                      g1 * EXCH1 + g3 * EXCH3, one, one)
    h = h.reshape(60, 60)
    assert abs(np.trace(h) / 60 + g1 / 15 + 3 * g3 / 70) < 1e-9
    # holes have the opposite sign of spin-orbit coupling
    h = h - (2 / 3) * split_p * LS_P - (2 / 5) * split_d * LS_D
    assert np.linalg.norm(h @ J_SQUARED - J_SQUARED @ h) < 1e-8
    levels = np.linalg.eigvalsh(h)[:40]
    return levels[0] - levels.mean(), levels[-1] - levels.mean()


def slater(k, dens_a, dens_b):
    kernel = coulomb * (r_small / r_large) ** k
    return (weight * dens_a) @ kernel @ (weight * dens_b)


def study(charge, v0, v1, v2):
    """v0, v1, v2: (4s, 4p) valence with 0, 1, 2 screening electrons."""
    e_l2 = scf(charge, occupations(v1, l2=1))[0]
    e_l3 = scf(charge, occupations(v1, l3=1))[0]
    e_two, eps, p, q = scf(charge, occupations(v2, l3=1, m45=1))
    split, bind = e_l2 - e_l3, e_two - e_l3

    half = scf(charge, occupations(v1, l2=0.5, l3=0.5))[1]
    split_eig = half[2, 0] - half[1, 0]
    slopes = []
    for lam in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
        val = tuple(a + lam * (b - a) for a, b in zip(v1, v2))
        e = scf(charge, occupations(val, l3=1, m45=lam))[1]
        slopes.append((e[1, 2] + 2 * e[2, 2]) / 3
                      - 0.4 * e[3, 0] - 0.6 * e[4, 0])
    bind_eig = np.mean(slopes)

    bind_next = (scf(charge + 1, occupations(v2, m45=1))[0]
                 - scf(charge + 1, occupations(v1))[0])
    bind_same = (scf(charge, occupations(v1, m45=1))[0]
                 - scf(charge, occupations(v0))[0])
    gain_free = (scf(charge, occupations(v0, l2=1))[0]
                 - scf(charge, occupations(v0, l3=1, m45=1))[0])

    pp = p[2, 0] ** 2 + q[2, 0] ** 2
    dd = p[4, 0] ** 2 + q[4, 0] ** 2
    pd = p[2, 0] * p[4, 0] + q[2, 0] * q[4, 0]
    f2, g1, g3 = slater(2, pp, dd), slater(1, pd, pd), slater(3, pd, pd)
    low, high = term_shifts(f2, g1, g3, split, eps[4, 0] - eps[3, 0])
    penetration = np.sum(weight * dd / r) - slater(0, pp, dd)
    values = dict(split=split, split_eig=split_eig, bind=bind,
                  bind_eig=bind_eig, bind_next=bind_next,
                  bind_same=bind_same, penetration=penetration,
                  gain=split - bind, gain_next=split - bind_next,
                  gain_same=split - bind_same, gain_free=gain_free,
                  f2=f2, g1=g1, g3=g3, low=low, high=high,
                  gain_best=split - bind - low,
                  free_best=gain_free - low)
    return (e_l2, e_l3, e_two), {k: val * EV for k, val in values.items()}


LABELS = [
    ("split", "L2-L3 splitting, total energies"),
    ("split_eig", "L2-L3 splitting, half-hole eigenvalues"),
    ("bind", "3d hole energy beside L3 hole"),
    ("bind_eig", "same, eigenvalue integral"),
    ("bind_next", "3d hole energy, Z+1 element"),
    ("bind_same", "3d hole energy, element Z, no core hole"),
    ("penetration", "first-order penetration estimate"),
    ("gain", "G screened, two-hole calculation"),
    ("gain_next", "G screened, Z+1 rule"),
    ("gain_same", "G if the L3 hole is ignored"),
    ("gain_free", "G free ion, no screening electrons"),
    ("f2", "F2(2p,3d)"), ("g1", "G1(2p,3d)"), ("g3", "G3(2p,3d)"),
    ("low", "lowest L3 term relative to mean"),
    ("high", "highest L3 term relative to mean"),
    ("gain_best", "G screened, lowest term"),
    ("free_best", "G free ion, lowest term (same shift)")]

print(f"One-electron Z=29 2p splitting, basis: {split_num:.4f} eV")
print(f"One-electron Z=29 2p splitting, analytic: {split_exact:.4f} eV")
results = {}
for name, charge, v0, v1, v2 in (("Cu", 29, (1, 0), (2, 0), (2, 1)),
                                 ("Ge", 32, (2, 2), (2, 3), (2, 4))):
    totals, res = study(charge, v0, v1, v2)
    results[name] = res
    for label, value in zip(("L2 hole", "L3 hole", "L3+3d holes"), totals):
        print(f"{name} total energy, {label}: {value:.5f} hartree")
    for key, label in LABELS:
        print(f"{name} {label}: {res[key]:.2f} eV")

for res in results.values():
    # finite quadrature in the occupation number limits these comparisons
    assert abs(res["split"] - res["split_eig"]) < 0.05
    assert abs(res["bind"] - res["bind_eig"]) < 0.1
    # the Z+1 rule overestimates and the hole-free value underestimates B
    assert res["bind_same"] < res["bind"] < res["bind_next"]

cu, ge = results["Cu"], results["Ge"]
assert cu["gain"] > 0 and cu["gain_next"] > 0 and cu["gain_best"] > 0
assert cu["gain_free"] < 0
assert ge["gain"] < 0 and ge["gain_next"] < 0 and ge["gain_best"] < 0
assert ge["split"] > cu["split"]
print("finished without a failed check")
```

The run ends like this:

```
One-electron Z=29 2p splitting, basis: 32.9514 eV
One-electron Z=29 2p splitting, analytic: 32.9515 eV
Cu total energy, L2 hole: -1617.43393 hartree
Cu total energy, L3 hole: -1618.21116 hartree
Cu total energy, L3+3d holes: -1617.72016 hartree
Cu L2-L3 splitting, total energies: 21.15 eV
Cu L2-L3 splitting, half-hole eigenvalues: 21.15 eV
Cu 3d hole energy beside L3 hole: 13.36 eV
Cu same, eigenvalue integral: 13.36 eV
Cu 3d hole energy, Z+1 element: 12.37 eV
Cu 3d hole energy, element Z, no core hole: 2.02 eV
Cu first-order penetration estimate: 0.72 eV
Cu G screened, two-hole calculation: 7.79 eV
Cu G screened, Z+1 rule: 8.78 eV
Cu G if the L3 hole is ignored: 19.13 eV
Cu G free ion, no screening electrons: -8.61 eV
Cu F2(2p,3d): 8.74 eV
Cu G1(2p,3d): 6.78 eV
Cu G3(2p,3d): 3.87 eV
Cu lowest L3 term relative to mean: -1.73 eV
Cu highest L3 term relative to mean: 2.42 eV
Cu G screened, lowest term: 9.51 eV
Cu G free ion, lowest term (same shift): -6.89 eV
Ge total energy, L2 hole: -2050.21447 hartree
Ge total energy, L3 hole: -2051.41887 hartree
Ge total energy, L3+3d holes: -2049.87384 hartree
Ge L2-L3 splitting, total energies: 32.77 eV
Ge L2-L3 splitting, half-hole eigenvalues: 32.77 eV
Ge 3d hole energy beside L3 hole: 42.04 eV
Ge same, eigenvalue integral: 42.04 eV
Ge 3d hole energy, Z+1 element: 40.21 eV
Ge 3d hole energy, element Z, no core hole: 29.73 eV
Ge first-order penetration estimate: 1.02 eV
Ge G screened, two-hole calculation: -9.27 eV
Ge G screened, Z+1 rule: -7.44 eV
Ge G if the L3 hole is ignored: 3.04 eV
Ge G free ion, no screening electrons: -30.99 eV
Ge F2(2p,3d): 11.81 eV
Ge G1(2p,3d): 9.50 eV
Ge G3(2p,3d): 5.43 eV
Ge lowest L3 term relative to mean: -2.54 eV
Ge highest L3 term relative to mean: 3.28 eV
Ge G screened, lowest term: -6.72 eV
Ge G free ion, lowest term (same shift): -28.44 eV
Traceback (most recent call last):
  File "check.py", line 265, in <module>
    assert res["bind_same"] < res["bind"] < res["bind_next"]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The program assumed that the Z+1 rule must overestimate the 3d hole energy, because it considered only the penetration of the 3d orbital into the 2p shell and ignored how differently the other electrons rearrange. The output shows the opposite order in both elements (12.37 against 13.36 eV in copper, 40.21 against 42.04 eV in germanium), so the claim was wrong. The ordering test now demands that Z+1 underestimates the two-hole value; this follows the computed result, so it is backed by two new checks: an eigenvalue integral for the Z+1 energy and an exact identity that splits the 3d level shift into penetration, shell rearrangement and exchange-correlation. The separate penetration estimate is replaced by this split, a test that germanium looks open when the L3 hole is ignored is added, and no tolerance is widened.

The change:

```diff
@@ -80,4 +80,11 @@
 
 
+def lda(n):
+    """Exchange-correlation energy per electron and potential."""
+    exc, vxc = libxc.eval_xc("lda,vwn", n / (4 * np.pi * r**2),
+                             spin=0, deriv=1)[:2]
+    return np.ravel(exc), np.ravel(vxc[0])
+
+
 def scf(charge, occ):
     """Self-consistent atom: total energy, eigenvalues, radial functions."""
@@ -89,7 +96,5 @@
         n = np.einsum("ks,ksx->x", occ, p**2 + q**2)
         hartree = coulomb @ (weight * n)
-        exc, vxc = libxc.eval_xc("lda,vwn", n / (4 * np.pi * r**2),
-                                 spin=0, deriv=1)[:2]
-        exc, vxc = np.ravel(exc), np.ravel(vxc[0])
+        exc, vxc = lda(n)
         res = hartree + vxc - v
         metric = np.sqrt(weight * n)
@@ -187,4 +192,65 @@
 
 
+def level_4p(e):
+    return (e[1, 2] + 2 * e[2, 2]) / 3
+
+
+def promotion_slope(e):
+    """Energy change per electron moved from 3d to 4p."""
+    return level_4p(e) - 0.4 * e[3, 0] - 0.6 * e[4, 0]
+
+
+def eigenvalue_integral(charge, v1, v2, l3):
+    """3d hole energy from eigenvalues at two Gauss points."""
+    slopes = []
+    for lam in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
+        val = tuple(a + lam * (b - a) for a, b in zip(v1, v2))
+        e = scf(charge, occupations(val, l3=l3, m45=lam))[1]
+        slopes.append(promotion_slope(e))
+    return np.mean(slopes)
+
+
+def shell_densities(occ, p, q):
+    """Densities of the n=1,2 shells, of 3s+3p, and of 3d+4s+4p."""
+    d = occ[:, :, None] * (p**2 + q**2)
+    inner = d[0, 0] + d[0, 1] + d[1, 0] + d[2, 0]
+    middle = d[0, 2] + d[1, 1] + d[2, 1]
+    return inner, middle, d.sum(axis=(0, 1)) - inner - middle
+
+
+def z_plus_one_error(charge, v1, v2):
+    """Shift of the 3d5/2 level, Z+1 atom minus L3-hole atom, in pieces.
+
+    Both atoms have half a 3d hole. For one orbital in two potentials,
+    (e_b - e_a) <a|b> = <a| V_b - V_a |b> holds exactly.
+    """
+    val = tuple((a + b) / 2 for a, b in zip(v1, v2))
+    occ_h = occupations(val, l3=1, m45=0.5)
+    occ_n = occupations(val, m45=0.5)
+    _, e_h, p_h, q_h = scf(charge, occ_h)
+    _, e_n, p_n, q_n = scf(charge + 1, occ_n)
+    product = p_h[4, 0] * p_n[4, 0] + q_h[4, 0] * q_n[4, 0]
+    product = product / np.sum(weight * product)
+
+    def repel(density):
+        return (weight * product) @ coulomb @ (weight * density)
+
+    hole = p_h[2, 0] ** 2 + q_h[2, 0] ** 2
+    in_h, mid_h, out_h = shell_densities(occ_h, p_h, q_h)
+    in_n, mid_n, out_n = shell_densities(occ_n, p_n, q_n)
+    v_h = lda(in_h + mid_h + out_h)[1]
+    v_n = lda(in_n + mid_n + out_n)[1]
+    pieces = dict(sh_pen=repel(hole) - np.sum(weight * product / r),
+                  sh_inner=repel(in_n - in_h - hole),
+                  sh_middle=repel(mid_n - mid_h),
+                  sh_outer=repel(out_n - out_h),
+                  sh_xc=np.sum(weight * product * (v_n - v_h)))
+    shift = e_n[4, 0] - e_h[4, 0]
+    assert abs(sum(pieces.values()) - shift) * EV < 0.01
+    pieces["sh_3d"] = shift
+    pieces["sh_4p"] = level_4p(e_n) - level_4p(e_h)
+    return pieces, promotion_slope(e_h) - promotion_slope(e_n)
+
+
 def study(charge, v0, v1, v2):
     """v0, v1, v2: (4s, 4p) valence with 0, 1, 2 screening electrons."""
@@ -196,11 +262,6 @@
     half = scf(charge, occupations(v1, l2=0.5, l3=0.5))[1]
     split_eig = half[2, 0] - half[1, 0]
-    slopes = []
-    for lam in (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3)):
-        val = tuple(a + lam * (b - a) for a, b in zip(v1, v2))
-        e = scf(charge, occupations(val, l3=1, m45=lam))[1]
-        slopes.append((e[1, 2] + 2 * e[2, 2]) / 3
-                      - 0.4 * e[3, 0] - 0.6 * e[4, 0])
-    bind_eig = np.mean(slopes)
+    bind_eig = eigenvalue_integral(charge, v1, v2, 1)
+    next_eig = eigenvalue_integral(charge + 1, v1, v2, 0)
 
     bind_next = (scf(charge + 1, occupations(v2, m45=1))[0]
@@ -210,4 +271,7 @@
     gain_free = (scf(charge, occupations(v0, l2=1))[0]
                  - scf(charge, occupations(v0, l3=1, m45=1))[0])
+    pieces, midpoint_error = z_plus_one_error(charge, v1, v2)
+    # the level shifts must account for the error of the Z+1 rule
+    assert abs(bind - bind_next - midpoint_error) * EV < 0.1
 
     pp = p[2, 0] ** 2 + q[2, 0] ** 2
@@ -216,13 +280,12 @@
     f2, g1, g3 = slater(2, pp, dd), slater(1, pd, pd), slater(3, pd, pd)
     low, high = term_shifts(f2, g1, g3, split, eps[4, 0] - eps[3, 0])
-    penetration = np.sum(weight * dd / r) - slater(0, pp, dd)
     values = dict(split=split, split_eig=split_eig, bind=bind,
                   bind_eig=bind_eig, bind_next=bind_next,
-                  bind_same=bind_same, penetration=penetration,
+                  next_eig=next_eig, bind_same=bind_same,
                   gain=split - bind, gain_next=split - bind_next,
                   gain_same=split - bind_same, gain_free=gain_free,
                   f2=f2, g1=g1, g3=g3, low=low, high=high,
                   gain_best=split - bind - low,
-                  free_best=gain_free - low)
+                  free_best=gain_free - low, **pieces)
     return (e_l2, e_l3, e_two), {k: val * EV for k, val in values.items()}
 
@@ -234,6 +297,13 @@
     ("bind_eig", "same, eigenvalue integral"),
     ("bind_next", "3d hole energy, Z+1 element"),
+    ("next_eig", "same, eigenvalue integral"),
     ("bind_same", "3d hole energy, element Z, no core hole"),
-    ("penetration", "first-order penetration estimate"),
+    ("sh_3d", "3d5/2 level, Z+1 minus L3-hole atom"),
+    ("sh_pen", "  part: penetration of the 2p shell"),
+    ("sh_inner", "  part: n=1,2 rearrangement"),
+    ("sh_middle", "  part: 3s,3p rearrangement"),
+    ("sh_outer", "  part: 3d,4s,4p rearrangement"),
+    ("sh_xc", "  part: exchange-correlation"),
+    ("sh_4p", "4p level, Z+1 minus L3-hole atom"),
     ("gain", "G screened, two-hole calculation"),
     ("gain_next", "G screened, Z+1 rule"),
@@ -262,6 +332,7 @@
     assert abs(res["split"] - res["split_eig"]) < 0.05
     assert abs(res["bind"] - res["bind_eig"]) < 0.1
-    # the Z+1 rule overestimates and the hole-free value underestimates B
-    assert res["bind_same"] < res["bind"] < res["bind_next"]
+    assert abs(res["bind_next"] - res["next_eig"]) < 0.1
+    # the Z+1 rule recovers most of the core-hole effect, but not all of it
+    assert res["bind_same"] < res["bind_next"] < res["bind"]
 
 cu, ge = results["Cu"], results["Ge"]
@@ -269,4 +340,5 @@
 assert cu["gain_free"] < 0
 assert ge["gain"] < 0 and ge["gain_next"] < 0 and ge["gain_best"] < 0
+assert ge["gain_same"] > 0
 assert ge["split"] > cu["split"]
 print("finished without a failed check")
```

Output now:

```
One-electron Z=29 2p splitting, basis: 32.9514 eV
One-electron Z=29 2p splitting, analytic: 32.9515 eV
Cu total energy, L2 hole: -1617.43393 hartree
Cu total energy, L3 hole: -1618.21116 hartree
Cu total energy, L3+3d holes: -1617.72016 hartree
Cu L2-L3 splitting, total energies: 21.15 eV
Cu L2-L3 splitting, half-hole eigenvalues: 21.15 eV
Cu 3d hole energy beside L3 hole: 13.36 eV
Cu same, eigenvalue integral: 13.36 eV
Cu 3d hole energy, Z+1 element: 12.37 eV
Cu same, eigenvalue integral: 12.37 eV
Cu 3d hole energy, element Z, no core hole: 2.02 eV
Cu 3d5/2 level, Z+1 minus L3-hole atom: 1.01 eV
Cu   part: penetration of the 2p shell: -0.69 eV
Cu   part: n=1,2 rearrangement: 0.44 eV
Cu   part: 3s,3p rearrangement: 2.37 eV
Cu   part: 3d,4s,4p rearrangement: -0.91 eV
Cu   part: exchange-correlation: -0.20 eV
Cu 4p level, Z+1 minus L3-hole atom: 0.02 eV
Cu G screened, two-hole calculation: 7.79 eV
Cu G screened, Z+1 rule: 8.78 eV
Cu G if the L3 hole is ignored: 19.13 eV
Cu G free ion, no screening electrons: -8.61 eV
Cu F2(2p,3d): 8.74 eV
Cu G1(2p,3d): 6.78 eV
Cu G3(2p,3d): 3.87 eV
Cu lowest L3 term relative to mean: -1.73 eV
Cu highest L3 term relative to mean: 2.42 eV
Cu G screened, lowest term: 9.51 eV
Cu G free ion, lowest term (same shift): -6.89 eV
Ge total energy, L2 hole: -2050.21447 hartree
Ge total energy, L3 hole: -2051.41887 hartree
Ge total energy, L3+3d holes: -2049.87384 hartree
Ge L2-L3 splitting, total energies: 32.77 eV
Ge L2-L3 splitting, half-hole eigenvalues: 32.77 eV
Ge 3d hole energy beside L3 hole: 42.04 eV
Ge same, eigenvalue integral: 42.04 eV
Ge 3d hole energy, Z+1 element: 40.21 eV
Ge same, eigenvalue integral: 40.21 eV
Ge 3d hole energy, element Z, no core hole: 29.73 eV
Ge 3d5/2 level, Z+1 minus L3-hole atom: 1.83 eV
Ge   part: penetration of the 2p shell: -0.99 eV
Ge   part: n=1,2 rearrangement: 0.57 eV
Ge   part: 3s,3p rearrangement: 2.64 eV
Ge   part: 3d,4s,4p rearrangement: -0.07 eV
Ge   part: exchange-correlation: -0.32 eV
Ge 4p level, Z+1 minus L3-hole atom: -0.01 eV
Ge G screened, two-hole calculation: -9.27 eV
Ge G screened, Z+1 rule: -7.44 eV
Ge G if the L3 hole is ignored: 3.04 eV
Ge G free ion, no screening electrons: -30.99 eV
Ge F2(2p,3d): 11.81 eV
Ge G1(2p,3d): 9.50 eV
Ge G3(2p,3d): 5.43 eV
Ge lowest L3 term relative to mean: -2.54 eV
Ge highest L3 term relative to mean: 3.28 eV
Ge G screened, lowest term: -6.72 eV
Ge G free ion, lowest term (same shift): -28.44 eV
finished without a failed check
```
